# Suppression of the swing curve by partially coherent illumination

## 1. Result

A resist film of thickness $D$ and refractive index $n$ lies on a reflecting substrate. The energy density at the bottom of the film oscillates with $D$. This oscillation is the swing curve. A conventional source fills the disc of radius $\sigma\,\mathrm{NA}$ uniformly. For a weak swing, in the paraxial limit, the source multiplies the swing amplitude by

$$
\left|\frac{\sin u}{u}\right|,\qquad u=\frac{\pi D(\sigma\,\mathrm{NA})^2}{n\lambda},
$$

and the first null lies at

$$
D_0=\frac{n\lambda}{(\sigma\,\mathrm{NA})^2}.
$$

## 2. Premises and conventions

- **Light.** Monochromatic, vacuum wavelength $\lambda$, time factor $e^{-i\omega t}$. The $z$ axis points down into the film, so $e^{+iqz}$ travels downwards.
- **Stack.** Air of index 1, resist of real index $n>1$ for $0<z<D$, then a substrate with reflection coefficient $r_b$. All layers are laterally uniform. The resist index stays constant during exposure.
- **Field.** A scalar $E$, with $E$ and $\partial E/\partial z$ continuous at each interface. These are the conditions for the electric field perpendicular to the plane of incidence.
- **Mask.** A large clear area, without pattern. Each source point therefore sends one plane wave to the wafer.
- **Source.** Its points are mutually incoherent. NA is the wafer-side numerical aperture in air, and $\sigma\le 1$ is the source radius divided by the pupil radius. Write $S=\sigma\,\mathrm{NA}$.
- **Weights.** Equal areas of the source disc, measured in direction sines at the wafer, give equal incident $|E|^2$. The pupil transmits all these waves equally.
- **Weak swing.** Terms of first order in the product of the two reflection coefficients are kept.
- **Paraxial limit.** $S\to0$ and $D\to\infty$ at fixed $u$, $n$ and $\lambda$. The coefficient $r_b$ is a smooth function of the squared direction sine near normal incidence and does not depend on $D$.

A phase aberration of the pupil multiplies each plane wave by a factor of modulus 1. It drops out of $|E|^2$ for that wave, and waves from different source points do not interfere. The result therefore does not depend on such aberrations.

## 3. One source point: field at the bottom of the film

Let $s=\sin\theta_0$ be the direction sine in air. Snell's law conserves the lateral wave-vector component $2\pi s/\lambda$. The vertical component in the resist is

$$
q=\frac{2\pi}{\lambda}\,w,\qquad w=\sqrt{n^2-s^2}.
$$

For unit incident amplitude, write the resist field as

$$
E(z)=A e^{iqz}+B e^{-iqz}.
$$

**Bottom interface.** At $z=D$ the upward wave is $r_b$ times the downward wave:

$$
Be^{-iqD}=r_bAe^{iqD}\quad\Rightarrow\quad B=r_bAe^{2iqD}.
$$

**Top interface.** At $z=0$ the downward wave is the transmitted incident wave plus the upward wave reflected back into the resist:

$$
A=\tau+r_aB.
$$

With $w_0=\sqrt{1-s^2}$, continuity of $E$ and $\partial E/\partial z$ gives

$$
\tau=\frac{2w_0}{w_0+w},\qquad r_a=\frac{w-w_0}{w+w_0}.
$$

Here $r_a$ refers to incidence from the resist side. Elimination of $B$ gives

$$
A=\frac{\tau}{1-r_ar_be^{2iqD}}.
$$

The field at $z=D$ is $Ae^{iqD}(1+r_b)$. Its squared modulus is

$$
J=\frac{J_0}{\left|1-r_ar_be^{2iqD}\right|^2},\qquad J_0=|\tau|^2|1+r_b|^2.
$$

$J_0$ does not depend on $D$. The whole thickness dependence sits in the denominator.

## 4. Weak-swing expansion

Set

$$
r_ar_b=\rho e^{i\varphi},\qquad 0\le\rho<1,\qquad \psi=2qD+\varphi .
$$

With $\zeta=\rho e^{i\psi}$, the geometric series gives

$$
\frac{1+\zeta}{1-\zeta}=1+2\sum_{m=1}^{\infty}\zeta^m .
$$

The real part of the left side is $(1-\rho^2)/|1-\zeta|^2$. Hence

$$
\frac{J}{J_0}=\frac{1}{1-\rho^2}\left[1+2\sum_{m=1}^{\infty}\rho^m\cos m\psi\right].
$$

To first order in $\rho$,

$$
\frac{J}{J_0}=1+2\rho\cos\psi .
$$

The relative swing amplitude for a single direction is $2\rho$, measured from the mean to the crest.

## 5. Phase as a function of direction

The phase contains $w=\sqrt{n^2-s^2}$. Since $s^2=n^2-w^2$,

$$
n-w-\frac{s^2}{2n}
=\frac{2n^2-2nw-n^2+w^2}{2n}
=\frac{(n-w)^2}{2n}.
$$

Therefore

$$
2qD=\frac{4\pi D}{\lambda}\left(n-\frac{s^2}{2n}\right)-\delta,
\qquad
\delta=\frac{4\pi D}{\lambda}\,\frac{(n-w)^2}{2n}.
$$

Introduce the scaled squared sine $t=s^2/S^2$, with $0\le t\le1$, and the normal-incidence phase

$$
\Phi=\frac{4\pi nD}{\lambda}+\varphi .
$$

The quadratic term is

$$
\frac{4\pi D}{\lambda}\,\frac{s^2}{2n}=\frac{2\pi DS^2}{n\lambda}\,t=2ut .
$$

So

$$
\psi=\Phi-2ut-\delta .
$$

**Bound on $\delta$.** From $n-w=s^2/(n+w)\le s^2/n$,

$$
0\le\delta\le\frac{2\pi Ds^4}{\lambda n^3}=\frac{2uS^2}{n^2}\,t^2 .
$$

At fixed $u$ this vanishes as $S\to0$. The term $2ut$ stays finite, because the growth of $D$ compensates the shrinking angles.

**Reflection coefficients.** The factors $J_0$, $\rho$ and $\varphi$ also depend on $s$. The thickness-dependent part of $J$ is, to first order in the reflection product,

$$
2\,\mathrm{Re}\left[J_0\,r_ar_b\,e^{2iqD}\right].
$$

The prefactor $J_0r_ar_b$ is smooth in $s^2$, so it differs from its normal-incidence value by $O(S^2)$. The exponential has modulus 1 for every $D$, so this difference is not amplified by thickness. In the limit, $J_0$, $\rho$ and $\varphi$ take their normal-incidence values. From here on these symbols denote those values. In particular,

$$
\rho=\frac{n-1}{n+1}\,|r_b| .
$$

## 6. Average over the source

Incoherent source points add their energy densities. The uniform disc gives, for a function $f$ of $s$,

$$
\langle f\rangle
=\frac{1}{\pi S^2}\int_0^{2\pi}d\alpha\int_0^S f\,s\,ds
=\frac{2}{S^2}\int_0^S f\,s\,ds
=\int_0^1 f\,dt ,
$$

because $dt=2s\,ds/S^2$. The source is uniform in $t$, and the paraxial phase is linear in $t$. The average is therefore elementary:

$$
\begin{aligned}
\langle\cos\psi\rangle
&=\int_0^1\cos(\Phi-2ut)\,dt\\
&=\frac{\sin\Phi-\sin(\Phi-2u)}{2u}\\
&=\frac{\sin u}{u}\cos(\Phi-u).
\end{aligned}
$$

The last step uses $\sin a-\sin b=2\sin\frac{a-b}{2}\cos\frac{a+b}{2}$.

Dropping $\delta$ is justified by $|\cos x-\cos y|\le|x-y|$. The error of the averaged cosine is at most

$$
\int_0^1\frac{2uS^2}{n^2}t^2\,dt=\frac{2uS^2}{3n^2},
$$

which vanishes in the paraxial limit, whatever the value of $\Phi$.

The averaged swing curve is

$$
\boxed{\;\frac{\langle J\rangle}{J_0}=1+2\rho\,\frac{\sin u}{u}\cos(\Phi-u)\;}
$$

## 7. Reading off the amplitude

Both $u$ and $\Phi$ grow with $D$. The formula is a carrier $\cos(\Phi-u)$ under an envelope $2\rho|\sin u/u|$. The two must be separable for the word amplitude to have a meaning.

The carrier phase is

$$
\Phi-u=\frac{\pi(4n^2-S^2)}{n\lambda}\,D+\varphi ,
$$

so the carrier period is

$$
\Lambda=\frac{2n\lambda}{4n^2-S^2}.
$$

During one period, $u$ advances by

$$
\Delta u=\frac{\pi S^2}{n\lambda}\Lambda=\frac{2\pi S^2}{4n^2-S^2},
$$

which tends to zero with $S$. The envelope is then constant over a period, and the local amplitude is $2\rho|\sin u/u|$. Division by the single-direction amplitude $2\rho$ gives the suppression factor

$$
\left|\frac{\sin u}{u}\right| .
$$

**First null.** For $0<u<\pi$ the sine is positive. It first vanishes at $u=\pi$:

$$
\frac{\pi D_0S^2}{n\lambda}=\pi
\quad\Rightarrow\quad
D_0=\frac{n\lambda}{(\sigma\,\mathrm{NA})^2}.
$$

At this thickness the phase runs through $2\pi$ from the centre to the edge of the source. The directions $t$ and $t+\frac12$ then differ in phase by $\pi$. They carry equal weights, so their contributions cancel in pairs.

## 8. Consequences

**Thin film or small source.** As $u\to0$,

$$
\frac{\sin u}{u}=1-\frac{u^2}{6}+O(u^4).
$$

The initial loss of amplitude grows as $D^2(\sigma\,\mathrm{NA})^4$.

**Beyond the null.** For $\pi<u<2\pi$ the factor $\sin u/u$ is negative. The carrier is inverted: crests of $\cos(\Phi-u)$ become troughs of the swing curve. The amplitude revives, but $|\sin u/u|\le1/u$ limits it to less than $1/\pi$ of its single-direction value.

**Exposure dose.** Let clearing require a fixed energy density at the bottom of the film. The required incident dose is proportional to $1/\langle J\rangle$. To first order in $\rho$,

$$
\frac{J_0}{\langle J\rangle}=1-2\rho\,\frac{\sin u}{u}\cos(\Phi-u).
$$

The dose-to-clear curve has the opposite sign and the same suppression factor.

**Higher harmonics.** Replacing $\psi$ by $m\psi$ in the source average replaces $u$ by $mu$. In the paraxial limit the series of Section 4 becomes

$$
\frac{\langle J\rangle}{J_0}=\frac{1}{1-\rho^2}\left[1+2\sum_{m=1}^{\infty}\rho^m\frac{\sin mu}{mu}\cos m(\Phi-u)\right].
$$

The fundamental carries the factor $\sin u/u$ for any $\rho<1$. The weak-swing premise serves to remove the terms with $m\ge2$. At $u=\pi$ those terms vanish as well.

**Annular source.** Let the source fill $\sigma_1\mathrm{NA}<s<\sigma\,\mathrm{NA}$ uniformly, and put $a=\sigma_1^2/\sigma^2$. Then $t$ is uniform between $a$ and 1:

$$
\frac{1}{1-a}\int_a^1\cos(\Phi-2ut)\,dt
=\frac{\sin[u(1-a)]}{u(1-a)}\cos[\Phi-u(1+a)].
$$

The suppression depends on the difference of the squared radii. The mean of the squared radii shifts the carrier phase. A narrow ring, $a\to1$, leaves the amplitude unsuppressed, because all its points share one angle of incidence.

## 9. Numerical illustration

An i-line stepper exposes a clear area at $\lambda=$ 365 nm with NA = 0.6 and $\sigma=$ 0.7. The resist is 1000 nm thick. The model assumes a resist index $n=$ 1.7 and a substrate reflection modulus $|r_b|=$ 0.2. The numbers below belong to this model.

The source radius in direction sines is

$S=\sigma\,\mathrm{NA}=$ 0.42.

The suppression parameter is

$u=\pi DS^2/(n\lambda)=$ 0.893.

| Quantity | Value |
|---|---|
| Suppression factor $\lvert\sin u/u\rvert$ | 0.872 |
| Single-direction swing amplitude $2\rho$ | 0.104 |
| Source-averaged swing amplitude $2\rho\lvert\sin u/u\rvert$ | 0.0905 |
| Advance $\Delta u$ per carrier period | 0.0974 |
| First null $D_0$ | 3518 nm |

The film is thinner than $D_0$, so the carrier is not inverted. As a check on the paraxial phase, the same source average is taken with the full $w=\sqrt{n^2-s^2}$ and normal-incidence reflection coefficients. The modulus of the averaged phase factor is then 0.8684, against 0.8723 from $|\sin u/u|$. In the paraxial formula, partial coherence lowers the swing amplitude of this model film by 12.8 percent.